# Sideways deflection of a 50 eV ion in a charged trench

**Question**

I'm working on an exercise about the charging of insulating structures during plasma etching. A singly charged ion with 50 eV of kinetic energy enters a region where the electric field is uniform, 10 V/µm, and at right angles to the ion's motion. The region is 500 nm long. How far sideways has the ion moved when it leaves?

I know that a constant force gives a parabola, but I'm stuck on three points. The exercise doesn't say which ion it is, so I have no mass for computing the acceleration. I also multiplied 10 V/µm by 500 nm and got 5 V. Does the ion gain or lose 5 eV on the way, so that I can't treat its speed as constant? Finally, if the region is a real trench in an oxide, how far can I trust the result?

**Answer**

The mass cancels, and the ion does not fall through 5 V. Both facts follow from treating the two directions of motion separately.

**Setting up the motion**

Let $y$ point forward, along the ion's initial motion, and let $x$ point along the field. The ion has charge $+e$ and mass $m$, and enters at $x=0$, $y=0$. I read the exercise as follows: the 50 eV is the kinetic energy $K$ at entry, all of it in the forward motion; the field $E$ is constant over the length $L$ and is ignored outside; the ion meets no gas atoms. The speed is far below that of light, so Newton's equations apply:

$$m\frac{dv_x}{dt}=eE,\qquad m\frac{dv_y}{dt}=0 .$$

The second equation answers your question about the speed. No force acts forward, so $v_y$ keeps its initial value $v$. Since $K=mv^2/2$,

$$v=\sqrt{\frac{2K}{m}},\qquad t=\frac{L}{v},$$

where $t$ is the time needed to cross the region.

The first equation gives a constant sideways acceleration $eE/m$. The ion starts with no sideways velocity, so one integration gives $v_x=eEt/m$, and a second gives

$$x=\frac{1}{2}\,\frac{eE}{m}\,t^2 .$$

Now eliminate the time. Squaring $t=L/v$ and using $v^2=2K/m$,

$$t^2=\frac{L^2}{v^2}=\frac{mL^2}{2K}.$$

Putting this into the expression for $x$,

$$x=\frac{1}{2}\,\frac{eE}{m}\,\frac{mL^2}{2K}=\frac{eEL^2}{4K}.$$

One factor of 2 in the denominator comes from the uniformly accelerated motion, the other from the kinetic energy. The mass has gone: at the same $K$, a heavier ion accelerates less but spends longer in the field, and in $t^2/m$ the two effects cancel. No small-angle approximation was made.

**Putting in the numbers**

An energy in electronvolts divided by $e$ is the same number in volts. With $V_0=K/e=50$ V,

$$x=\frac{EL^2}{4V_0}.$$

Use nanometres throughout. Since 1 µm is 1000 nm, the field is $E=0.01$ V/nm, and

$$x=\frac{0.01\times500^2}{4\times50}\ \text{nm}=\frac{2500}{200}\ \text{nm}=12.5\ \text{nm}.$$

Integrating Newton's equations numerically for H$^+$, Ar$^+$ and CF$_3^+$, with masses of 1.01, 39.95 and 69.00 u, gives 12.500 nm in each case. What the mass does change is the flight time. For Ar$^+$ the forward speed is 15.54 nm/ps and the crossing takes 32.17 ps.

**What the 5 V means**

Your product $EL=5$ V would be a potential difference if the ion travelled 500 nm *along* the field. It travels 500 nm *across* it. The work done by the field involves only the displacement along $x$:

$$W=eEx=0.01\times12.5\ \text{eV}=0.125\ \text{eV}.$$

This energy goes into the sideways motion. To see that the account balances, find the exit angle $\theta$ from the two velocity components:

$$\tan\theta=\frac{v_x}{v}=\frac{eEt}{mv}=\frac{eEL}{mv^2}=\frac{eEL}{2K}=\frac{5}{100}=0.05 .$$

The angle is 2.86°. The sideways kinetic energy is

$$\frac{mv_x^2}{2}=K\tan^2\theta=50\times0.05^2\ \text{eV}=0.125\ \text{eV},$$

which equals the work. The total kinetic energy rises to 50.125 eV while the forward part stays at 50 eV.

Your 5 V still has a use. Written as

$$x=\frac{L}{4}\,\frac{EL}{V_0}=\frac{500}{4}\times\frac{5}{50}\ \text{nm}=12.5\ \text{nm},$$

the formula compares $EL$ with the voltage that corresponds to the ion's energy. The ratio is one tenth, so the shift is one fortieth of the length.

**When does the ion hit a wall?**

Suppose the region is a trench 500 nm deep and $w=100$ nm wide, with the field pointing from one side wall to the other. An ion entering at the centre has 50 nm of room. It uses a quarter of this and reaches the floor.

At the same energy and field, how deep could the trench be before that ion struck the wall? Set $x=w/2$ and solve for the length:

$$L_{\rm hit}=\sqrt{\frac{4V_0}{E}\frac{w}{2}}=\sqrt{\frac{200\times50}{0.01}}\ \text{nm}=1000\ \text{nm}.$$

Doubling the depth quadruples the shift, from 12.5 to 50 nm.

Alternatively, keep the depth at 500 nm and raise the voltage $U=Ew$ between the walls. It is 1 V here. Setting $UL^2/(4V_0w)=w/2$ gives

$$U_{\rm hit}=2V_0\left(\frac{w}{L}\right)^2=2\times50\times\left(\frac{100}{500}\right)^2\ \text{V}=4\ \text{V}.$$

A few volts can therefore steer a 50 eV ion into the wall, because the trench is much deeper than it is wide.

Ions also enter away from the centre. In the uniform-field model, with the same forward energy for all of them, those that start within 12.5 nm of the wall they are pushed towards hit it before reaching the floor. If the entry points are spread evenly over the width, that is $12.5/100$, or one ion in eight.

**How far to trust it in a real trench**

The 12.5 nm is the answer to the exercise. For a trench, the assumptions can be examined one at a time. In each estimate below, the inputs not mentioned keep their values.

*The ion may not enter straight.* Ions have some random sideways motion before they are accelerated towards the surface. Describe it by a temperature $T$ in energy units, so that the sideways velocity $u$ has mean zero and variance $T/m$. An ion with initial velocity $u$ lands at

$$x=\frac{eEL^2}{4K}+u\,\frac{L}{v}.$$

The average of the second term is zero, so the mean shift is unchanged. The landing points, however, acquire an rms spread

$$\sigma_x=\sqrt{\frac{T}{m}}\,L\sqrt{\frac{m}{2K}}=L\sqrt{\frac{T}{2K}}.$$

For a rough value $T=0.05$ eV this is $500\sqrt{0.05/100}=11$ nm, nearly as large as the deflection. The 12.5 nm is then the displacement of the centre of a broad distribution, not a prediction for each ion. This holds as long as few ions are lost to the walls, as for entry at the centre, where the wall is more than three spreads away. For evenly spread entry points about one ion in seven is lost, and the mean shift of the survivors drops to about 11.5 nm.

*The trench floor may be charged too.* Let the floor be at a positive voltage $V_b$ relative to the mouth, and let the retarding field be uniform. The ion arrives with forward speed $v_1=rv$, where energy conservation in the forward direction gives

$$r=\sqrt{1-\frac{eV_b}{K}}.$$

For uniform deceleration the mean speed is $(v+v_1)/2$, so the flight time is $t=2L/[v(1+r)]$. Then

$$x=\frac{eE}{2m}\,\frac{4L^2}{v^2(1+r)^2}=\frac{eEL^2}{K(1+r)^2}=\frac{eEL^2}{4K}\left(\frac{2}{1+r}\right)^2,$$

where the second step uses $mv^2=2K$. For $V_b=10$ V, $r=\sqrt{0.8}$ and the last factor is 1.11. The shift grows to 13.9 nm because the slower ion spends longer in the field. With $V_b=0$ the factor is 1, as it must be. As $V_b$ approaches 50 V it approaches 4, and above 50 V the ion turns back before it reaches the floor.

*The field is not uniform near the ends.* An electrostatic field cannot be purely sideways inside the trench and drop abruptly to zero at the mouth. Take a closed rectangular path with one long side just inside the mouth, along $x$, and the other just outside. Only the inner side would contribute to the line integral of the field, but for a static field that integral must vanish. There has to be a fringe region.

To estimate its effect, replace the side walls by two long strips of height $L$ at $x=\mp a$, with $a=w/2=50$ nm. They carry uniform surface charge densities $+\sigma$ and $-\sigma$. Polarization of the oxide and charge elsewhere are left out. A narrow piece of strip of height $ds$, at depth $s$, is a line charge $\sigma\,ds$ per unit length. At distance $R$ its field is $\sigma\,ds/(2\pi\varepsilon_0R)$. At depth $y$ on the midplane, $R^2=a^2+(s-y)^2$, and the fraction $a/R$ of the field points along $x$. The positive strip pushes and the negative one pulls in the same direction, which gives a factor of 2:

$$E(y)=\frac{\sigma}{\pi\varepsilon_0}\int_0^L\frac{a\,ds}{a^2+(s-y)^2}
=\frac{\sigma}{\pi\varepsilon_0}\left[\arctan\frac{L-y}{a}+\arctan\frac{y}{a}\right].$$

For very tall strips, with $y$ far from both ends, the bracket tends to $\pi$ and the field to $\sigma/\varepsilon_0$. Choose $\sigma$ so that this limiting value is 10 V/µm. At the mouth the actual field is then 0.47 of it, and at mid-depth 0.87.

The shift in a varying field follows from adding small kicks. While the ion advances by $dy$, it gains sideways velocity $eE(y)\,dy/(mv)$. It then drifts with this extra velocity for the remaining time $(L-y)/v$. The contribution to the final shift is the product of the two, and $mv^2=2K$, so

$$x=\frac{e}{2K}\int E(y)\,(L-y)\,dy .$$

A constant field between 0 and $L$ gives $L^2/2$ for the integral of $L-y$, and hence the earlier formula. The weight $L-y$ shows that a kick near the mouth counts most. The strip field, however, is symmetric about mid-depth, $E(y)=E(L-y)$, so inside the trench the weight can be replaced by its mean $L/2$ and only the average field matters. That average is 0.79 of the limiting value.

With the field evaluated on the midplane, integration from the mouth to the floor gives 9.9 nm, 21 % less than the ideal value. But the fringe field also acts above the mouth. Starting the integration 500 nm above it gives 12.4 nm. This total depends on the starting height, and about 0.5 nm of it is drift that takes place before the ion reaches the mouth. At a large height $h$ above the mouth, the bracket is approximately

$$\frac{a}{h}-\frac{a}{h+L}=\frac{aL}{h(h+L)}.$$

Multiplied by the weight $L+h$, this leaves $aL/h$, whose integral grows as the logarithm of the height. For infinitely long strips the total measured from the starting point therefore has no limit, but the growing part is drift above the mouth, which only moves the point of entry. The displacement between mouth and floor does have a limit. A kick received above the mouth acts over the whole depth $L$, and inside the weight is $L/2$. By symmetry the field integrated above the mouth equals that integrated below the floor, so

$$x_{\rm mouth\to floor}=\frac{e}{2K}\left[L\int_{-\infty}^{0}E\,dy+\frac{L}{2}\int_0^LE\,dy\right]=\frac{eL}{4K}\int_{-\infty}^{\infty}E\,dy .$$

Each piece $ds$ of the strips contributes $\sigma\,ds/\varepsilon_0$ to the last integral, which is thus $\sigma L/\varepsilon_0$. For an ion coming from far above, the strip model returns the ideal 12.5 nm: the entry angle gained in the fringe makes up for the weaker field inside, exactly so for a straight path at constant forward speed. A start 500 nm above the mouth gives 12.0 nm. Charge on the top surface and in the plasma can weaken this fringe or strengthen it. If the same densities $\pm\sigma$ also cover 100 nm of the top surface on either side of the mouth, the same start gives about 16 nm, more than the ideal value.

*The wall charge comes in units of $e$.* In the strip model, with the polarization of the oxide left out, the density is

$$\frac{\sigma}{e}=\frac{\varepsilon_0E}{e}=5.5\times10^{-4}\ \text{nm}^{-2},$$

or one elementary charge per 1800 nm$^2$. The typical spacing, the square root of that area, is 43 nm. This is close to the 50 nm between the ion's path and a wall, so a smooth charge density is a crude picture.

Scattering point charges independently at random over both walls, in 800 arrangements, gives a mean shift of 9.8 nm for the path inside the trench. This supports the 9.9 nm from smooth strips, since it comes from a separate sum over point charges. The shift varies from one arrangement to another with an rms spread of roughly 1 nm, about a tenth of the mean. Charges that repel each other or sit at preferred sites would be distributed differently, so this spread belongs to the random model.

*The ion attracts charge in the walls.* At distance $d$ from a conducting plane, an ion is pulled towards it as if by a charge $-e$ at distance $2d$, with force $e^2/[4\pi\varepsilon_0(2d)^2]$. At the centre of the trench the pulls of the two walls cancel; after the ion has moved, the nearer wall wins. Including the nearest image in each wall changes the shift from 12.50 to 12.53 nm. An insulating wall responds less strongly than a conductor, so for an ion entering at the centre this effect can be dropped. It cannot be dropped near a wall: 6 nm from a conductor the pull equals the force of the 10 V/µm field. For evenly spread entry points it raises the share of ions that hit a wall from one in eight to about one in five.

*The gas and the radio-frequency drive matter little during the flight.* At 10 mTorr and 300 K, with a rough collision cross section of 1 nm$^2$, the mean free path is 3.1 mm. The chance of a collision within 500 nm is about $1.6\times10^{-4}$. The Ar$^+$ flight lasts $4.4\times10^{-4}$ of a 13.56 MHz period, so the drive hardly changes while the ion is in the trench. It can still give different ions different energies *before* they enter. Since $x\propto1/K$, an ion arriving with 40 eV instead of 50 eV is shifted by $12.5\times50/40=15.6$ nm.

**Comparison with actual etching**

The geometry is that of a narrow trench in silicon dioxide, and the voltages, temperature and pressure are round, rough values. The field of 0.1 MV/cm is about 1 % of a rough oxide breakdown field of 10 MV/cm, so breakdown of the oxide does not rule it out. The ion energy is on the low side: etching deep oxide features generally uses several hundred electronvolts or more. At 500 eV, with the same field and depth, the shift would be 1.25 nm.

The oppositely charged walls also need a cause. In a trench with mirror symmetry about its midplane, both walls carry the same average charge and the average sideways field at the centre vanishes. An average field across the centre, like the one in the exercise, requires an asymmetry, such as open space on one side of a line pattern or a conductor at a different potential nearby. Symmetric charging still produces sideways fields away from the midplane, with opposite directions in the two halves, and these deflect ions that enter off centre.

For the inputs used here, assuming straight entry hides an 11 nm spread around the mean. In the strip model, the field inside the trench alone gives a shift about a fifth below the ideal value, and the entry angle gained in the fringe above the mouth makes up part or all of this deficit, depending on how far the surroundings let the fringe extend; charge on the top surface can push the total above the ideal value. An arrival energy of 40 eV instead of 50 eV raises the shift by a quarter, and 10 V on the floor raises it by 11 %. The polarization of the oxide is left out of the strip model. With a relative permittivity of 3.9 behind the walls and under the floor, the same wall charge gives a mean field of roughly 0.55 to 0.6 of the limiting value instead of 0.79, and a shift inside the trench of 7 to 8 nm instead of 9.9 nm. For a real trench I would therefore take the 12.5 nm only as a guide to the scale, about ten nanometres, and only if the sideways field inside really is close to 10 V/µm. The numerical output below lists most of the values behind these estimates.

## Computed values

```
Ion energy: 50.0 eV
Transverse field: 10.0 V/um
Field length and trench depth: 500 nm
Trench width: 100 nm
Ideal voltage between walls: 1.00 V
Argon ion mass: 39.95 u
Forward speed: 15.54 nm/ps
Flight time: 32.17 ps
Sideways shift, formula: 12.500 nm
Sideways shift, trajectory, H+ (1.01 u): 12.500 nm
Sideways shift, trajectory, Ar+ (39.95 u): 12.500 nm
Sideways shift, trajectory, CF3+ (69.00 u): 12.500 nm
Shift / trench half-width: 0.250
Tangent of exit angle: 0.0500
Exit angle: 2.86 degrees
Sideways energy at exit: 0.1250 eV
Work done by field: 0.1250 eV
Ion temperature, rough input: 0.050 eV
Thermal landing spread, rms: 11.18 nm
Floor voltage, rough input: 10.0 V
Shift multiplier from floor voltage: 1.1146
Shift with charged floor: 13.93 nm
Finite strips, field at mouth / ideal: 0.468
Finite strips, field at mid-depth / ideal: 0.874
Finite strips, shift from inside only: 9.87 nm
Finite strips, start 500 nm above mouth: 12.44 nm
Wall charge density: 5.526e-04 charges/nm2
Typical wall charge spacing: 42.5 nm
Random wall charges, mean shift: 9.82 nm
Random wall charges, rms spread: 0.96 nm
Shift with conducting-wall images: 12.53 nm
Gas pressure, rough input: 10.0 mTorr
Gas temperature, rough input: 300 K
Collision cross section, rough input: 1.0 nm2
Mean free path: 3.11 mm
Collision chance in trench: 1.61e-04
Radio frequency: 13.56 MHz
Flight time / RF period: 4.36e-04
Transverse field: 0.100 MV/cm
Oxide breakdown field, rough input: 10 MV/cm
Field / oxide breakdown field: 0.010
```
